# Finite-difference error in the band-bottom mass of a cosine s band: test program

```python
# Result under test: for the s band E(k) = E0 - 2 t cos(k a), the central
# difference through -k, 0, +k gives a band-bottom mass too large by the factor
# [(x/2)/sin(x/2)]^2, x = k a; this is about 2.1 percent too large at x = 0.5.
# t: hopping (eV), a: spacing (nm), m0: free-electron mass, E0 = 0.
# Also sized: oxygen hybridization, lattice polarization, disorder, filling.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

a = 0.33
t = 1.0
x = 0.5
k = x / a
hbar2_2m0 = const.hbar**2 / (2 * const.m_e) / const.e * 1e18  # eV nm^2


def ring_bottom(phase, sites=5):
    """Lowest level of a ring whose hops carry a phase, so that k a = phase."""
    h = np.zeros((sites, sites), dtype=complex)
    for j in range(sites):
        h[j, (j + 1) % sites] = -t * np.exp(1j * phase)
    return np.linalg.eigvalsh(h + h.conj().T)[0]


def mass_from_points(energy, phase):
    """Mass in m0 from a three-point central difference."""
    step = phase / a
    curvature = (energy(phase) - 2 * energy(0.0) + energy(-phase)) / step**2
    return 2 * hbar2_2m0 / curvature


def error_factor(phase):
    return (phase / 2 / np.sin(phase / 2))**2


# Band energies, true mass and finite-step mass from diagonalization
tiny = 2e-3
mass = hbar2_2m0 / (t * a**2)
mass_fd = mass_from_points(ring_bottom, x)
mass_half = mass_from_points(ring_bottom, x / 2)
e_zero, e_step = ring_bottom(0.0), ring_bottom(x)
assert abs(e_step + 2 * t * np.cos(x)) < 1e-12
assert abs(mass_from_points(ring_bottom, tiny) / mass - 1) < 1e-6
assert abs(mass_fd / mass - error_factor(x)) < 1e-10
error = 100 * (mass_fd / mass - 1)
error_half = 100 * (mass_half / mass - 1)
assert abs(error - 2.1) < 0.05
assert 3.9 < error / error_half < 4.1

# Series of the ratio of exact to finite-difference curvature
s = sp.symbols('s', positive=True)
band = -2 * sp.cos(s)
exact_curv = sp.diff(band, s, 2).subs(s, 0)
diff_curv = 2 * (band - band.subs(s, 0)) / s**2
series = sp.series(exact_curv / diff_curv, s, 0, 6).removeO()
assert sp.simplify(series - (1 + s**2 / 12 + s**4 / 240)) == 0

# The difference quotient is a triangular average of the local curvature
average = 2 * quad(lambda q: (1 - q / k) / k * 2 * t * a**2 * np.cos(q * a),
                   0, k)[0]
difference = 2 * (e_step - e_zero) / k**2
assert abs(average / difference - 1) < 1e-10
assert average < 2 * t * a**2

# Cation-s / oxygen-p chain with the same band-bottom mass
gap = 3.0
half_gap = gap / 2
hop_sp = np.sqrt(2 * t * half_gap)


def hybrid_band(phase):
    c = 2j * hop_sp * np.sin(phase / 2)
    return np.linalg.eigvalsh(np.array([[half_gap, c],
                                        [np.conj(c), -half_gap]]))[1]


hybrid_fd = mass_from_points(hybrid_band, x)
hybrid_rise = np.sqrt(half_gap**2
                      + 8 * t * half_gap * np.sin(x / 2)**2) - half_gap
assert abs(mass_from_points(hybrid_band, tiny) / mass - 1) < 1e-5
assert abs(hybrid_fd / mass - t * x**2 / hybrid_rise) < 1e-9
hybrid_error = 100 * (hybrid_fd / mass - 1)
assert hybrid_error > error

# Polaron mass: closed formula against the second-order energy integral
eps_inf, eps_static, phonon = 4.0, 10.0, 0.05
eps_factor = 1 / eps_inf - 1 / eps_static
rydberg = const.value('Rydberg constant times hc in eV')
alpha = eps_factor * np.sqrt(rydberg * mass / phonon)
kin = hbar2_2m0 / mass
q_scale = np.sqrt(phonon / kin)
k_small = 0.05 * q_scale
coupling = phonon * const.e / const.epsilon_0 * 1e9 * eps_factor / 2


def angular_change(u):
    q = u * q_scale
    d = phonon + kin * q**2
    b = 2 * kin * k_small * q
    return np.arctanh(b / d) / b - 1 / d


integral = quad(angular_change, 0, np.inf, epsabs=1e-11)[0] * q_scale
lowering = coupling / (2 * np.pi**2) * integral / (kin * k_small**2)
assert abs(lowering / (alpha / 6) - 1) < 5e-3  # quartic terms are near 0.1 %

# Filling: Fermi wavevector checked by counting spin-degenerate box states
density_cm3 = 1e19
density = density_cm3 * 1e-21
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
box = 400.0
radius = k_fermi * box / (2 * np.pi)
n = np.arange(-int(radius) - 1, int(radius) + 2)
r2 = n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2
counted = 2 * np.count_nonzero(r2 <= radius**2) / box**3
assert abs(counted / density - 1) < 0.01  # surface error of a finite box
e_fermi = kin * k_fermi**2
temperature = 300.0
kt = const.k * temperature / const.e
x_high = np.arccos(1 - (e_fermi + 3 * kt) / (2 * t))
assert k_fermi * a < x_high < x

# Disorder: Drude time, energy broadening and mean free path
mobility = 10.0
tau = mobility * 1e-4 * mass * const.m_e / const.e
broadening = const.hbar / tau / const.e
speed = const.hbar * k_fermi * 1e9 / (mass * const.m_e)
path = speed * tau * 1e9
assert broadening > e_step - e_zero
assert k_fermi * path < 1

print(f"Spacing a = {a:.2f} nm")
print(f"Hopping t = {t:.2f} eV")
print(f"Step ka = {x:.2f} (dimensionless)")
print(f"Step k = {k:.4f} 1/nm")
print(f"hbar^2/(2 m0) = {hbar2_2m0:.6f} eV nm^2")
print(f"E(0) - E0 = {e_zero:.6f} eV")
print(f"E(k) - E0 = {e_step:.6f} eV")
print(f"Rise E(k) - E(0) = {e_step - e_zero:.6f} eV")
print(f"Parabola rise t(ka)^2 = {t * x**2:.6f} eV")
print(f"Exact curvature = {2 * t * a**2:.6f} eV nm^2")
print(f"Three-point curvature = {difference:.6f} eV nm^2")
print(f"Exact band-bottom mass = {mass:.5f} m0")
print(f"Three-point mass = {mass_fd:.5f} m0")
print(f"Mass ratio = {mass_fd / mass:.6f} (dimensionless)")
print(f"Mass overestimate = {error:.3f} percent")
print(f"Leading estimate (ka)^2/12 = {100 * x**2 / 12:.3f} percent")
print(f"Next term (ka)^4/240 = {100 * x**4 / 240:.3f} percent")
print(f"Overestimate at half step = {error_half:.3f} percent")
print(f"Error reduction on halving = {error / error_half:.3f} times")
print(f"s-p chain gap = {gap:.2f} eV")
print(f"s-p hopping = {hop_sp:.4f} eV")
print(f"s-p chain rise at step = {hybrid_rise:.5f} eV")
print(f"s-p chain three-point mass = {hybrid_fd:.5f} m0")
print(f"s-p chain overestimate = {hybrid_error:.2f} percent")
print(f"High-frequency permittivity = {eps_inf:.1f} (relative)")
print(f"Static permittivity = {eps_static:.1f} (relative)")
print(f"Phonon energy = {phonon:.3f} eV")
print(f"Rydberg energy = {rydberg:.3f} eV")
print(f"Polaron coupling alpha = {alpha:.2f} (dimensionless)")
print(f"First-order (weak-coupling) polaron mass increase alpha/6 = {100 * alpha / 6:.0f} percent")
print(f"Electron density = {density_cm3:.1e} cm^-3")
print(f"Fermi wavevector = {k_fermi:.4f} 1/nm")
print(f"Fermi wavevector times a = {k_fermi * a:.3f} (dimensionless)")
print(f"Fermi energy above bottom = {e_fermi:.4f} eV")
print(f"Temperature = {temperature:.0f} K")
print(f"Thermal energy kT = {kt:.4f} eV")
print(f"ka at Fermi energy + 3kT = {x_high:.3f} (dimensionless)")
print(f"Mobility = {mobility:.1f} cm2/Vs")
print(f"Scattering time = {tau * 1e15:.2f} fs")
print(f"Broadening hbar/tau = {broadening:.3f} eV")
print(f"Mean free path = {path:.3f} nm")
print(f"Fermi wavevector times path = {k_fermi * path:.3f} (dimensionless)")
print("PASS")
```

Output:

```
Spacing a = 0.33 nm
Hopping t = 1.00 eV
Step ka = 0.50 (dimensionless)
Step k = 1.5152 1/nm
hbar^2/(2 m0) = 0.038100 eV nm^2
E(0) - E0 = -2.000000 eV
E(k) - E0 = -1.755165 eV
Rise E(k) - E(0) = 0.244835 eV
Parabola rise t(ka)^2 = 0.250000 eV
Exact curvature = 0.217800 eV nm^2
Three-point curvature = 0.213300 eV nm^2
Exact band-bottom mass = 0.34986 m0
Three-point mass = 0.35724 m0
Mass ratio = 1.021096 (dimensionless)
Mass overestimate = 2.110 percent
Leading estimate (ka)^2/12 = 2.083 percent
Next term (ka)^4/240 = 0.026 percent
Overestimate at half step = 0.522 percent
Error reduction on halving = 4.038 times
s-p chain gap = 3.00 eV
s-p hopping = 1.7321 eV
s-p chain rise at step = 0.22757 eV
s-p chain three-point mass = 0.38434 m0
s-p chain overestimate = 9.86 percent
High-frequency permittivity = 4.0 (relative)
Static permittivity = 10.0 (relative)
Phonon energy = 0.050 eV
Rydberg energy = 13.606 eV
Polaron coupling alpha = 1.46 (dimensionless)
First-order (weak-coupling) polaron mass increase alpha/6 = 24 percent
Electron density = 1.0e+19 cm^-3
Fermi wavevector = 0.6665 1/nm
Fermi wavevector times a = 0.220 (dimensionless)
Fermi energy above bottom = 0.0484 eV
Temperature = 300 K
Thermal energy kT = 0.0259 eV
ka at Fermi energy + 3kT = 0.357 (dimensionless)
Mobility = 10.0 cm2/Vs
Scattering time = 1.99 fs
Broadening hbar/tau = 0.331 eV
Mean free path = 0.439 nm
Fermi wavevector times path = 0.292 (dimensionless)
PASS
```
